# Pore-load modulus of a porous low-k film from toluene vapour data: a program that tests the result

```python
# Result under test: a clamped porous film with liquid-filled pores has
#   M = kT / (v * s),  s = d(thickness strain)/d ln(x),  x = p/p_sat,
# where M is the pore-load modulus, v the liquid volume per molecule.
# Elastic meaning: M = C11/b, b = 1 - K/Ks (K drained film, Ks solid).
# Internal units: eV, nm, and eV/nm^3 for pressure.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# ---------- inputs (liquid and film data are rough typical values) ----------
temperature = 298.0            # K
slope = 0.005                  # strain per unit natural logarithm
density = 0.862                # g/cm^3, liquid toluene
molar_mass = 92.14             # g/mol
film_thickness = 200.0         # nm, at saturation
pore_radius = 1.5              # nm
surface_tension = 0.175        # eV/nm^2
liquid_bulk_GPa = 1.1          # GPa
virial = -4.0                  # nm^3 per molecule
psat_torr = 28.0               # Torr
noise_nm = 0.05                # nm, random error of one thickness reading

MPA = const.e / 1e-27 / 1e6    # MPa in one eV/nm^3
kT = const.k * temperature / const.e
volume = molar_mass / density / const.N_A * 1e21
psat = psat_torr * const.torr / 1e6 / MPA
liquid_bulk = liquid_bulk_GPa * 1e3 / MPA
pressure_scale = kT / volume
modulus = pressure_scale / slope
modulus_GPa = modulus * MPA / 1e3


# ---------- liquid pressure from equality of chemical potentials ----------
def liquid_pressure(x, bulk, second_virial):
    vapour = quad(lambda p: kT / p + second_virial, psat, x * psat)[0]

    def mismatch(pressure):
        liquid = quad(lambda q: volume * np.exp(-(q - psat) / bulk),
                      psat, pressure)[0]
        return liquid - vapour
    return brentq(mismatch, -0.6, 0.1, xtol=1e-13)


x_values = np.linspace(0.40, 0.95, 12)
log_x = np.log(x_values)


def fitted_modulus(bulk, second_virial):
    pressures = np.array([liquid_pressure(x, bulk, second_virial)
                          for x in x_values])
    thickness = film_thickness * (1 + (pressures - psat) / modulus)
    fitted_slope = np.polyfit(log_x, thickness / film_thickness - 1, 1)[0]
    return pressures, fitted_slope, pressure_scale / fitted_slope


ideal_pressure, ideal_slope, ideal_modulus = fitted_modulus(1e9, 0.0)
assert np.allclose(ideal_pressure - psat, pressure_scale * log_x, atol=1e-7)
assert abs(ideal_slope / slope - 1) < 1e-5
bias_liquid = fitted_modulus(liquid_bulk, 0.0)[2] / modulus - 1
bias_vapour = fitted_modulus(1e9, virial)[2] / modulus - 1
assert 0 < bias_liquid < 0.05 and 0 < bias_vapour < 0.05

# ---------- random thickness error: formula against trials ----------
spread = np.sqrt(np.sum((log_x - log_x.mean()) ** 2))
slope_error = noise_nm / film_thickness / spread
rng = np.random.default_rng(7)
trials = (slope * log_x)[:, None] + rng.normal(
    0, noise_nm / film_thickness, (log_x.size, 5000))
trial_error = np.polyfit(log_x, trials, 1)[0].std()
assert abs(trial_error / slope_error - 1) < 0.05   # sampling error near 1 %


# ---------- emptying of a wetted cylindrical pore ----------
def emptying_balance(x):
    # grand potential per nm of pore: filled state minus emptied state
    molecules = np.pi * pore_radius ** 2 / volume
    return -molecules * kT * np.log(x) - surface_tension * 2 * np.pi * pore_radius


x_empty = brentq(emptying_balance, 1e-4, 0.999)
x_formula = np.exp(-2 * surface_tension * volume / (pore_radius * kT))
assert abs(x_empty - x_formula) < 1e-8
assert x_empty < x_values[0]


# ---------- finite-element cell with a cubic pore, solid Young modulus 1 ----
def porous_cell(n, pore_cells, poisson=0.2):
    h = 1.0 / n
    corners = np.array(list(product((0, 1), repeat=3)))
    lame = poisson / ((1 + poisson) * (1 - 2 * poisson))
    shear = 1 / (2 * (1 + poisson))
    stiff = np.diag([2 * shear] * 3 + [shear] * 3)
    stiff[:3, :3] += lame
    element = np.zeros((24, 24))
    gauss = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for point in product(gauss, repeat=3):
        shape = np.where(corners == 1, point, 1 - np.array(point))
        sign = np.where(corners == 1, 1.0, -1.0) / h
        grad = np.column_stack([
            sign[:, 0] * shape[:, 1] * shape[:, 2],
            sign[:, 1] * shape[:, 0] * shape[:, 2],
            sign[:, 2] * shape[:, 0] * shape[:, 1]])
        strain = np.zeros((6, 24))
        for d in range(3):
            strain[d, d::3] = grad[:, d]
        for row, (a, b) in zip((3, 4, 5), ((1, 2), (0, 2), (0, 1))):
            strain[row, a::3] = grad[:, b]
            strain[row, b::3] = grad[:, a]
        element += strain.T @ stiff @ strain * h ** 3 / 8

    low, high = 1, 1 + pore_cells
    solid = np.array([c for c in product(range(n), repeat=3)
                      if not all(low <= i < high for i in c)])
    nodes = ((solid[:, None, :] + corners) % n) @ np.array([n * n, n, 1])
    dofs = (3 * nodes[:, :, None] + np.arange(3)).reshape(len(solid), 24)
    size = 3 * n ** 3
    rows = np.repeat(dofs, 24, axis=1).ravel()
    cols = np.tile(dofs, (1, 24)).ravel()
    matrix = coo_matrix((np.tile(element.ravel(), len(solid)), (rows, cols)),
                        shape=(size, size)).tocsc()

    # loads from unit macroscopic strain along x and along z (empty pore)
    local = np.zeros((2, 24))
    local[0, 0::3] = h * corners[:, 0]
    local[1, 2::3] = h * corners[:, 2]
    loads = np.zeros((size, 3))
    for m in range(2):
        np.add.at(loads[:, m], dofs.ravel(),
                  np.tile(element @ local[m], len(solid)))

    # unit fluid pressure applied to the six pore walls
    weight = np.ones(pore_cells + 1)
    weight[[0, -1]] = 0.5
    work_z = 0.0
    for d in range(3):
        for side, direction in ((low, -1), (high, 1)):
            for s, t in product(range(pore_cells + 1), repeat=2):
                index = [s + low, t + low]
                index.insert(d, side)
                node = index[0] * n * n + index[1] * n + index[2]
                force = direction * h * h * weight[s] * weight[t]
                loads[3 * node + d, 2] += force
                if d == 2:
                    work_z += force * side * h

    free = np.unique(dofs)[3:]             # first node held against drift
    solver = splu(matrix[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    reduced = loads[free]
    answer = solver.solve(reduced)
    rigid = len(solid) * local @ element @ local.T
    elastic = rigid - reduced[:, :2].T @ answer[:, :2]
    c11, c12 = elastic[1, 1], elastic[0, 1]
    # thickness strain under unit pore pressure, lateral strain held at zero
    pressure_strain = (work_z - reduced[:, 1] @ answer[:, 2]) / c11
    bulk_film = (c11 + 2 * c12) / 3
    bulk_solid = 1 / (3 * (1 - 2 * poisson))
    biot = 1 - bulk_film / bulk_solid
    assert abs(pressure_strain * c11 / biot - 1) < 1e-7
    young = c11 - 2 * c12 ** 2 / (c11 + c12)
    return dict(porosity=(pore_cells / n) ** 3, c11=c11, biot=biot,
                young=young, load=1 / pressure_strain)


coarse = porous_cell(9, 6)
cell = porous_cell(12, 8)
dense = porous_cell(12, 6)
mesh_shift = cell["load"] / coarse["load"] - 1
assert abs(mesh_shift) < 0.05
ratio = cell["load"] / cell["young"]
ratio_dense = dense["load"] / dense["young"]
assert ratio > 1.1 and ratio_dense > 1.2 * ratio
solid_young = modulus_GPa / cell["load"]

# ---------- report ----------
print(f"temperature: {temperature:.0f} K")
print(f"strain slope per unit ln x: {slope:.4f}")
print(f"toluene density (input): {density:.3f} g/cm^3")
print(f"toluene molar mass (input): {molar_mass:.2f} g/mol")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"liquid volume per molecule: {volume:.4f} nm^3")
print(f"pressure scale kT/v: {pressure_scale * MPA:.2f} MPa")
print(f"pore-load modulus M: {modulus_GPa:.2f} GPa")
print(f"same M: {modulus / 1e3:.5f} eV/angstrom^3")
print(f"M if 0.005 were per decade: {modulus_GPa * np.log(10):.2f} GPa")
print(f"film thickness (input): {film_thickness:.0f} nm")
print(f"fit window in x: {x_values[0]:.2f} to {x_values[-1]:.2f}")
print(f"number of readings: {len(x_values)}")
print(f"liquid pressure at x=0.40: {ideal_pressure[0] * MPA:.2f} MPa")
print(f"thickness change at x=0.40: {film_thickness * slope * log_x[0]:.3f} nm")
print(f"slope recovered from ideal data: {ideal_slope:.6f}")
print(f"pore radius (input): {pore_radius:.1f} nm")
print(f"surface tension (rough input): {surface_tension:.3f} eV/nm^2")
print(f"x at which the pore empties: {x_empty:.3f}")
print(f"liquid bulk modulus (rough input): {liquid_bulk_GPa:.1f} GPa")
print(f"bias of M, liquid compressibility: {100 * bias_liquid:+.2f} %")
print(f"second virial coefficient (rough input): {virial:.1f} nm^3")
print(f"saturation pressure (rough input): {psat_torr:.0f} Torr")
print(f"bias of M, vapour non-ideality: {100 * bias_vapour:+.2f} %")
print(f"saturation pressure over kT/v: {100 * psat / pressure_scale:.3f} %")
print(f"M if pore liquid is 5 % denser: {1.05 * modulus_GPa:.2f} GPa")
print(f"noise of one reading (input): {noise_nm:.2f} nm")
print(f"standard error of slope, formula: {slope_error:.6f}")
print(f"standard error of slope, trials: {trial_error:.6f}")
print(f"relative standard error of slope: {100 * slope_error / slope:.1f} %")
print("model cells: sealed cubic pores, solid Poisson ratio 0.2, mesh not converged")
print(f"cell porosity: {cell['porosity']:.3f}")
print(f"Biot coefficient b: {cell['biot']:.3f}")
print(f"solid Young modulus scaled to M: {solid_young:.2f} GPa")
print(f"drained C11 of film: {cell['c11'] * solid_young:.2f} GPa")
print(f"drained axial Young modulus: {cell['young'] * solid_young:.2f} GPa")
print(f"M over Young modulus: {ratio:.2f}")
print(f"second cell porosity: {dense['porosity']:.3f}")
print(f"second cell M over Young modulus: {ratio_dense:.2f}")
print(f"mesh shift of cell M, 9 to 12 per edge: {100 * mesh_shift:+.2f} %")
print("all good")
```

Printed output:

```
temperature: 298 K
strain slope per unit ln x: 0.0050
toluene density (input): 0.862 g/cm^3
toluene molar mass (input): 92.14 g/mol
thermal energy kT: 0.02568 eV
liquid volume per molecule: 0.1775 nm^3
pressure scale kT/v: 23.18 MPa
pore-load modulus M: 4.64 GPa
same M: 0.02894 eV/angstrom^3
M if 0.005 were per decade: 10.67 GPa
film thickness (input): 200 nm
fit window in x: 0.40 to 0.95
number of readings: 12
liquid pressure at x=0.40: -21.24 MPa
thickness change at x=0.40: -0.916 nm
slope recovered from ideal data: 0.005000
pore radius (input): 1.5 nm
surface tension (rough input): 0.175 eV/nm^2
x at which the pore empties: 0.199
liquid bulk modulus (rough input): 1.1 GPa
bias of M, liquid compressibility: +0.99 %
second virial coefficient (rough input): -4.0 nm^3
saturation pressure (rough input): 28 Torr
bias of M, vapour non-ideality: +0.23 %
saturation pressure over kT/v: 0.016 %
M if pore liquid is 5 % denser: 4.87 GPa
noise of one reading (input): 0.05 nm
standard error of slope, formula: 0.000269
standard error of slope, trials: 0.000270
relative standard error of slope: 5.4 %
model cells: sealed cubic pores, solid Poisson ratio 0.2, mesh not converged
cell porosity: 0.296
Biot coefficient b: 0.480
solid Young modulus scaled to M: 3.55 GPa
drained C11 of film: 2.22 GPa
drained axial Young modulus: 2.09 GPa
M over Young modulus: 2.22
second cell porosity: 0.125
second cell M over Young modulus: 4.46
mesh shift of cell M, 9 to 12 per edge: -1.35 %
all good
```
